# Relativistic correction to the Si 1s binding energy

## Problem

A 1s electron of a silicon atom in crystalline silicon is described by a one-electron model.

(a) Find its energy from the Dirac equation.
(b) Expand the energy in the fine-structure constant $\alpha$.
(c) Obtain the leading correction directly from the non-relativistic orbital.
(d) Split that correction into its mass-velocity and Darwin parts.
(e) Find how much of the correction survives in the chemical shift between two silicon sites.
(f) Evaluate the results for the Si 1s level.

## Premises and conventions

Hartree atomic units are used: $\hbar=m=e=4\pi\varepsilon_0=1$, so $c=1/\alpha$. Energies are in hartree and lengths in bohr.

1. At the reference site the electron has the potential energy $V(r)=-Z/r$, up to a constant. The source is a point charge at rest, and $Z$ is an effective charge number with $Z\alpha<\sqrt3/2$.
2. The energy $\varepsilon$ excludes the rest energy $c^2$. The binding energy is $E_B=-\varepsilon$, with the other electrons held fixed on ionisation. All sites share one zero of energy.
3. The environment of a site acts through its electrostatic potential. Differences between sites are treated to first order.

A constant added to $V$ adds the same constant to $\varepsilon$ in both the Schrödinger and the Dirac equation. It is therefore omitted in parts (a) to (d).

## Solution

### (a) The Dirac 1s level

With upper and lower two-component spinors $\psi_U$ and $\psi_L$, the Dirac equation reads

$$c\,\boldsymbol\sigma\cdot\mathbf p\,\psi_L=(\varepsilon-V)\psi_U,\qquad
c\,\boldsymbol\sigma\cdot\mathbf p\,\psi_U=(\varepsilon+2c^2-V)\psi_L .$$

For an s-type upper component take

$$\psi_U=g(r)\chi,\qquad \psi_L=i f(r)\,(\boldsymbol\sigma\cdot\hat{\mathbf r})\,\chi ,$$

where $\chi$ is a constant spinor. Since $\mathbf p=-i\nabla$,

$$\boldsymbol\sigma\cdot\mathbf p\,(g\chi)=-i g'\,(\boldsymbol\sigma\cdot\hat{\mathbf r})\chi .$$

The field $f\hat{\mathbf r}$ has divergence $f'+2f/r$ and zero curl, so

$$\boldsymbol\sigma\cdot\mathbf p\,\big(f\,\boldsymbol\sigma\cdot\hat{\mathbf r}\,\chi\big)=-i\left(f'+\frac{2f}{r}\right)\chi .$$

The two radial equations are therefore

$$f'+\frac{2f}{r}=\alpha\left(\varepsilon+\frac Zr\right)g,\qquad
-g'=\alpha\left(\varepsilon+\frac{2}{\alpha^2}+\frac Zr\right)f .$$

Try $g=r^{\gamma-1}e^{-\lambda r}$ and $f=qg$ with constant $q$. Both equations must hold at every $r$, so the coefficients of $1/r$ and the constant terms match separately:

$$q(\gamma+1)=\alpha Z,\qquad 1-\gamma=\alpha Zq,$$

$$-q\lambda=\alpha\varepsilon,\qquad \lambda=\alpha\left(\varepsilon+\frac2{\alpha^2}\right)q .$$

Eliminating $q$ from the first pair gives $1-\gamma^2=Z^2\alpha^2$. The negative root makes $r^2g^2$ behave as $r^{-2|\gamma|}$ at the origin. Because $Z\alpha<\sqrt3/2$ means $2|\gamma|>1$, that solution is not normalisable. Hence

$$\gamma=\sqrt{1-Z^2\alpha^2},\qquad q=\frac{Z\alpha}{1+\gamma},\qquad q^2=\frac{1-\gamma}{1+\gamma}.$$

Eliminating $\lambda$ from the second pair gives $\varepsilon(1+q^2)=-2q^2/\alpha^2$. With $1+q^2=2/(1+\gamma)$,

$$\boxed{\varepsilon=\frac{\gamma-1}{\alpha^2}=c^2\left[\sqrt{1-(Z\alpha)^2}-1\right]}$$

The relation $\lambda=-\alpha\varepsilon/q$ then gives

$$\lambda=\frac{(1-\gamma)(1+\gamma)}{Z\alpha^2}=Z .$$

As $\alpha\to0$, $\gamma\to1$, $q\to0$ and $g\to e^{-Zr}$. The solution is thus the continuation of the non-relativistic 1s orbital.

### (b) Expansion of the level

Use $\sqrt{1-x}=1-x/2-x^2/8-x^3/16-\dots$ with $x=Z^2\alpha^2$:

$$\varepsilon=-\frac{Z^2}{2}-\frac{Z^4\alpha^2}{8}-\frac{Z^6\alpha^4}{16}-\dots$$

The first term is the Schrödinger energy $\varepsilon_0$. The leading relativistic correction is

$$\varepsilon_1=-\frac{Z^4\alpha^2}{8}.$$

It lowers the level and raises the binding energy.

### (c) The same correction from the non-relativistic orbital

Solve the second Dirac equation for $\psi_L$ and insert it in the first:

$$(\varepsilon-V)\psi_U=\tfrac12\,\boldsymbol\sigma\cdot\mathbf p\,K\,\boldsymbol\sigma\cdot\mathbf p\,\psi_U,\qquad
K=\frac{1}{1+\tfrac12\alpha^2(\varepsilon-V)} .$$

The definition of $K$ gives $1-K=\tfrac12\alpha^2(\varepsilon-V)K$. Together with $(\boldsymbol\sigma\cdot\mathbf p)^2=p^2$ this yields

$$\left(\tfrac12p^2+V-\varepsilon\right)\psi_U=\frac{\alpha^2}{4}\,\boldsymbol\sigma\cdot\mathbf p\,(\varepsilon-V)K\,\boldsymbol\sigma\cdot\mathbf p\,\psi_U .$$

Now project on the normalised Schrödinger orbital $\psi_0\chi$, where

$$\psi_0=\sqrt{\frac{Z^3}{\pi}}\,e^{-Zr},\qquad \left(\tfrac12p^2+V\right)\psi_0=\varepsilon_0\psi_0 .$$

The surface terms from moving the derivatives vanish at the origin, because $r^2g'$ tends to zero there while $(\varepsilon-V)K$ stays finite. The result is

$$(\varepsilon_0-\varepsilon)\langle\psi_0\chi|\psi_U\rangle=\frac{\alpha^2}{4}\,\big\langle\boldsymbol\sigma\cdot\mathbf p\,\psi_0\chi\big|(\varepsilon-V)K\big|\boldsymbol\sigma\cdot\mathbf p\,\psi_U\big\rangle .$$

No expansion has been made so far. Divide by $\alpha^2$ and let $\alpha\to0$, with $\psi_U$ scaled so that it tends to $\psi_0\chi$. Since $1+\alpha^2\varepsilon/2=(1+\gamma)/2$, the factor obeys $0<K\le2/(1+\gamma)<2$, and it tends to 1 at each $r>0$. The radial integrand near the origin is bounded by a multiple of $r^{\gamma-1}$, which is integrable, so the limit may be taken under the integral.

For the s orbital, $(\boldsymbol\sigma\cdot\hat{\mathbf r})^2=1$ turns the product of the two gradients into $|\nabla\psi_0|^2$. Thus

$$\varepsilon_1=-\frac{\alpha^2}{4}\int(\varepsilon_0-V)\,|\nabla\psi_0|^2\,d^3r .$$

Here $|\nabla\psi_0|^2=Z^2\psi_0^2$ and $\langle1/r\rangle=Z$, so the integral equals

$$Z^2\left(-\frac{Z^2}{2}+Z\cdot Z\right)=\frac{Z^4}{2},$$

and $\varepsilon_1=-Z^4\alpha^2/8$, in agreement with part (b).

### (d) Mass-velocity and Darwin parts

Let $U=\varepsilon_0-V$. Integration by parts gives

$$\int U|\nabla\psi_0|^2d^3r=-\int U\psi_0\nabla^2\psi_0\,d^3r-\frac12\int\nabla U\cdot\nabla(\psi_0^2)\,d^3r .$$

The surface term at the origin varies as $r^2\cdot r^{-1}$ and vanishes.

In the first integral the Schrödinger equation supplies $U\psi_0=-\tfrac12\nabla^2\psi_0$. It becomes $\tfrac12\int(\nabla^2\psi_0)^2d^3r=\tfrac12\langle p^4\rangle$. In the second integral $\nabla U=-\nabla V$, and another integration by parts gives $-\tfrac12\langle\nabla^2V\rangle$. Therefore

$$\varepsilon_1=\underbrace{-\frac{\alpha^2}{8}\langle p^4\rangle}_{\text{mass-velocity}}+\underbrace{\frac{\alpha^2}{8}\langle\nabla^2V\rangle}_{\text{Darwin}} .$$

**Mass-velocity.** Since $p^2\psi_0=(-Z^2+2Z/r)\psi_0$, with $\langle1/r\rangle=Z$ and $\langle1/r^2\rangle=2Z^2$,

$$\langle p^4\rangle=Z^4-4Z^3\cdot Z+4Z^2\cdot2Z^2=5Z^4 .$$

The contribution is $-\tfrac58Z^4\alpha^2$.

**Darwin.** Poisson's equation gives $\nabla^2(-Z/r)=4\pi Z\,\delta(\mathbf r)$. With $\psi_0(0)^2=Z^3/\pi$,

$$\langle\nabla^2V\rangle=4\pi Z\cdot\frac{Z^3}{\pi}=4Z^4 .$$

The contribution is $+\tfrac12Z^4\alpha^2$.

**Sum.**

$$\varepsilon_1=\left(-\frac58+\frac12\right)Z^4\alpha^2=-\frac{Z^4\alpha^2}{8}.$$

### (e) What survives in the chemical shift

Let A be the reference site and B a second silicon site with the same $Z$. Around the nucleus at B, take a sphere that holds the 1s density; the density outside it is set to zero. Inside the sphere, let the number density of valence electrons be lower than at A by a uniform amount $\nu$. The charge outside the sphere may change in any way.

Removing electrons of density $\nu$ changes the potential energy by $\delta V$, which obeys $\nabla^2\delta V=4\pi\nu$ inside the sphere. Its general form there is

$$\delta V(\mathbf r)=-w+\frac{2\pi}{3}\nu r^2+h(\mathbf r),\qquad \nabla^2h=0,\quad h(0)=0,$$

where $-w$ is the value of $\delta V$ at the nucleus.

The Dirac 1s density is proportional to $g^2+f^2$ and is spherical. By the mean-value theorem for harmonic functions, $h$ averages to zero over every concentric sphere within the region. The two spin states are not mixed by $\delta V$, since their overlap density is proportional to the product of orthogonal spinors. First-order perturbation theory then gives

$$\Delta E_B=E_B(\mathrm B)-E_B(\mathrm A)=w-\frac{2\pi}{3}\nu\langle r^2\rangle .$$

The term $w$ contains no orbital property, so it is the same in both theories. Relativity enters through $\langle r^2\rangle$.

From part (a), $g^2+f^2\propto r^{2\gamma-2}e^{-2Zr}$. Hence

$$\langle r^2\rangle_D=\frac{\int_0^\infty r^{2\gamma+2}e^{-2Zr}dr}{\int_0^\infty r^{2\gamma}e^{-2Zr}dr}
=\frac{(2\gamma+2)(2\gamma+1)}{4Z^2}=\frac{(\gamma+1)(2\gamma+1)}{2Z^2} .$$

For $\gamma=1$ this is the Schrödinger value $3/Z^2$. To first order in $Z^2\alpha^2$, use $\gamma^2=1-Z^2\alpha^2$ and $\gamma=1-Z^2\alpha^2/2$:

$$\langle r^2\rangle_D=\frac{2\gamma^2+3\gamma+1}{2Z^2}=\frac{3}{Z^2}-\frac74\alpha^2 .$$

The non-relativistic shift is $\Delta E_B^{(0)}=w-2\pi\nu/Z^2$, and the relativistic change of the shift is

$$\boxed{\Delta E_B^{D}-\Delta E_B^{(0)}=\frac{7\pi}{6}\,\alpha^2\nu}$$

The correction $Z^4\alpha^2/8$ is common to both sites and cancels. The remainder is proportional to the change of valence density at the nucleus and, at this order, does not depend on $Z$.

### (f) Numerical illustration: Si 1s in silicon

The nuclear charge number is 14. The repulsion by the other 1s electron is represented by an assumed reduction of 0.3, so the effective charge number is $Z$ = 13.7. Then $Z\alpha$ = 0.100, which meets premise 1. The Schrödinger level lies 2553.7 eV below the constant part of the potential energy.

| Contribution to the level | Energy (eV) |
|---|---|
| Mass-velocity, $-\tfrac58Z^4\alpha^2$ | −31.9 |
| Darwin, $+\tfrac12Z^4\alpha^2$ | 25.5 |
| Sum, $-\tfrac18Z^4\alpha^2$ | −6.38 |
| Full Dirac difference, $\varepsilon-\varepsilon_0$ | −6.41 |

For the chemical shift, let A lie inside the crystal and B at its boundary. The assumed changes at B are $w$ = 2 eV and $\nu$ = 0.1 electrons per Å$^3$. In atomic units, $\nu$ = 0.0148 per cubic bohr. The results are:

- non-relativistic shift: $\Delta E_B^{(0)}$ = 1.98650 eV;
- shift with the Dirac density: $\Delta E_B^D$ = 1.98658 eV;
- relativistic change from $\tfrac{7\pi}{6}\alpha^2\nu$: 0.0787 meV.

**Answer.** In this model relativity raises the Si 1s binding energy by 6.41 eV at the reference site, but changes the chemical shift by 0.0787 meV. The surviving fraction of the correction is 1.23 × 10⁻⁵.